# Richardson Constants of Silicon for Emission along 100 and 111: a numerical check

```python
"""Effective Richardson constant of silicon for emission over a Schottky barrier.

Result under test: a valley with principal masses m1, m2, m3 (free mass = 1)
emits along the unit normal n like a free-electron gas multiplied by
    m_R = sqrt(n1^2 m2 m3 + n2^2 m3 m1 + n3^2 m1 m2).
Summed over six valleys (masses ml, mt, mt) this gives about 2.1 along 100
and 2.2 along 111, the least and greatest values over all directions.
Assumed: barrier top inside the semiconductor, every electron over it accepted.
Momentum integrals use atomic units with kT = 1; device numbers use SI and eV.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull

pi = np.pi


def unit(v):
    v = np.array(v, float)
    return v / np.linalg.norm(v)


def richardson_mass(m, n):
    m = np.array(m, float)
    return np.sqrt(np.prod(m) * np.sum(n**2 / m))


def valley_masses(ml, mt):
    return [np.array([ml if i == j else mt for j in range(3)])
            for i in range(3)]


def silicon_ratio(ml, mt, n):
    # opposite valleys have equal masses, hence the factor 2
    return 2 * sum(richardson_mass(m, n) for m in valley_masses(ml, mt))


def emitted_flux(m, n, climb=0.0, alpha=0.0, points=120):
    """Direct sum over k of v_n exp(-energy) for v_n > 0, with spin.

    climb: least normal energy v_n^2/(2 W_nn) demanded (parabolic band only)
    alpha: non-parabolicity, energy*(1 + alpha*energy) = quadratic form
    """
    s = (np.arange(points) + 0.5) * 12 / points - 6
    k = np.meshgrid(*[s * np.sqrt(mi) for mi in m], indexing="ij", sparse=True)
    energy = sum(ki**2 / (2 * mi) for ki, mi in zip(k, m))
    if alpha > 0:
        energy = (np.sqrt(1 + 4 * alpha * energy) - 1) / (2 * alpha)
    v = sum(ni * ki / mi for ni, ki, mi in zip(n, k, m))
    v = v / (1 + 2 * alpha * energy)
    passed = (v > 0) & (v**2 / (2 * np.sum(n**2 / m)) >= climb)
    cell = np.prod(np.sqrt(m)) * (12 / points)**3
    return 2 / (2 * pi)**3 * np.sum(v * np.exp(-energy) * passed) * cell


# ---------- inputs (rounded or rough typical values) ----------
ml, mt, ml_alt = 0.92, 0.19, 0.98
T = 300.0                  # K
barrier = 0.50             # eV, rough value for titanium on n-type silicon
donors = 1e16              # cm^-3
eps_r = 11.7
mobility = 1200.0          # cm^2/Vs
alpha_np = 0.5             # 1/eV
breakdown = 0.3            # MV/cm
lattice = 0.543            # nm
valley_position = 0.85     # in units of 2 pi / lattice constant

directions = {"100": unit([1, 0, 0]), "110": unit([1, 1, 0]),
              "111": unit([1, 1, 1])}

# ---------- free-electron constant, with its atomic-unit form ----------
A_free = 4 * pi * sc.e * sc.m_e * sc.k**2 / sc.h**3          # A/m^2K^2
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
free_flux = emitted_flux(np.ones(3), directions["111"])
A_from_sum = free_flux * sc.e * hartree / sc.hbar / bohr**2 * (sc.k / hartree)**2
assert abs(A_from_sum / A_free - 1) < 1e-3
A_cm = A_free * 1e-4

# ---------- silicon: momentum integration against the formula ----------
ratio, direct = {}, {}
for name, n in directions.items():
    ratio[name] = silicon_ratio(ml, mt, n)
    direct[name] = 2 * pi**2 * 2 * sum(emitted_flux(m, n)
                                       for m in valley_masses(ml, mt))
    # midpoint error from the edge at v_n = 0 is about 4e-4
    assert abs(direct[name] / ratio[name] - 1) < 1e-3
closed_100 = 2 * mt + 4 * np.sqrt(ml * mt)
closed_111 = 6 / np.sqrt(3) * np.sqrt(mt**2 + 2 * ml * mt)
assert abs(direct["100"] / closed_100 - 1) < 1e-3
assert abs(direct["111"] / closed_111 - 1) < 1e-3
alt = {d: silicon_ratio(ml_alt, mt, directions[d]) for d in ("100", "111")}
for r in (ratio, alt):
    assert round(r["100"], 1) == 2.1 and round(r["111"], 1) == 2.2

# ---------- generic ellipsoid: climbing condition and shadow area ----------
m_gen, n_gen = np.array([0.3, 0.5, 0.9]), unit([1, 2, 3])
mR_gen = richardson_mass(m_gen, n_gen)
climbed = 2 * pi**2 * emitted_flux(m_gen, n_gen, climb=1.0)
assert abs(climbed / (mR_gen * np.exp(-1.0)) - 1) < 5e-3
theta, phi = np.meshgrid(np.linspace(0, pi, 301), np.linspace(0, 2 * pi, 601))
sphere = np.stack([np.sin(theta) * np.cos(phi), np.sin(theta) * np.sin(phi),
                   np.cos(theta)], axis=-1).reshape(-1, 3)
surface = sphere * np.sqrt(2 * m_gen)          # surface of energy 1
e1 = unit(np.cross(n_gen, [1, 0, 0]))
e2 = np.cross(n_gen, e1)
shadow = ConvexHull(np.column_stack([surface @ e1, surface @ e2])).volume
assert abs(shadow / (2 * pi * mR_gen) - 1) < 1e-3

# ---------- 100 is the minimum and 111 the maximum ----------
rng = np.random.default_rng(1)
scan = [silicon_ratio(ml, mt, unit(v)) for v in rng.normal(size=(5000, 3))]
assert min(scan) >= ratio["100"] - 1e-12
assert max(scan) <= ratio["111"] + 1e-12

# ---------- contact: currents ----------
kT = sc.k * T / sc.e                                           # eV
boltz = np.exp(-barrier / kT)
J = {d: ratio[d] * A_cm * T**2 * boltz for d in ("100", "111")}  # A/cm^2
J_free = A_cm * T**2 * boltz
shift = kT * np.log(ratio["111"] / ratio["100"])
m_dos = (ml * mt**2)**(1 / 3)

# ---------- contact: depletion layer ----------
Nc = 12 * (m_dos * sc.m_e * sc.k * T / (2 * pi * sc.hbar**2))**1.5 * 1e-6
fermi_depth = kT * np.log(Nc / donors)
bending = barrier - fermi_depth
eps = eps_r * sc.epsilon_0
width = np.sqrt(2 * eps * (bending - kT) / (sc.e * donors * 1e6))  # m
field = 2 * (bending - kT) / width                               # V/m

# ---------- neglected: image force ----------
lowering = np.sqrt(sc.e * field / (4 * pi * eps))
x_top = np.sqrt(sc.e / (16 * pi * eps * field))


def band_edge(x):
    return (barrier - field * x + field * x**2 / (2 * width)
            - sc.e / (16 * pi * eps * x))


top = minimize_scalar(lambda x_nm: -band_edge(x_nm * 1e-9),
                      bounds=(0.5, 20), method="bounded")
assert abs((barrier + top.fun) / lowering - 1) < 0.02   # field is not uniform
assert abs(top.x * 1e-9 / x_top - 1) < 0.05
image_factor = np.exp(lowering / kT)

# ---------- neglected: tunnelling and reflection at a parabolic top ----------
# Normal mass mt only. Reflection in the steep image potential beside the metal
# is not included; it can roughly halve the current and cancel the difference
# between 100 and 111.
curvature = 2 * field / x_top                                   # eV/m^2
quantum = sc.hbar * np.sqrt(curvature * sc.e / (mt * sc.m_e)) / sc.e  # eV
y = quantum / (2 * kT)
tunnel_factor = y / np.sin(y)
E = np.linspace(-0.5, 1.0, 150001)
weight = np.exp(-E / kT) / (1 + np.exp(-2 * pi * E / quantum))
assert abs(np.sum(weight) * (E[1] - E[0]) / kT / tunnel_factor - 1) < 1e-4

# ---------- neglected: scattering before the top ----------
v_R = ratio["100"] * A_cm * T**2 / (sc.e * Nc)                   # cm/s
x_max = top.x * 1e-9
layer = quad(lambda x: np.exp((band_edge(x) + top.fun) / kT), x_max, width,
             points=[x_max + 3e-8], limit=200)[0]                # m
v_D = mobility * kT / (layer * 100)                              # cm/s
scatter_factor = 1 / (1 + v_R / v_D)
m_cond = 3 / (1 / ml + 2 / mt)
tau = mobility * 1e-4 * m_cond * sc.m_e / sc.e
free_path = tau * np.sqrt(8 * sc.k * T / (pi * m_cond * sc.m_e))  # m

# ---------- neglected: non-parabolic band, degeneracy ----------
np_factor = 1 + 2 * alpha_np * kT
m_x = valley_masses(ml, mt)[0]
np_direct = (emitted_flux(m_x, directions["111"], alpha=alpha_np * kT)
             / emitted_flux(m_x, directions["111"]))
assert abs(np_direct - np_factor) < 1e-3

# ---------- vacuum emission: energy locked in parallel momentum ----------
# For electrons that keep the parallel wavevector of a valley minimum, at an
# unreconstructed surface. These are not emission thresholds: states near the
# vacuum level, about 4 eV above the band edge, lie far from the minima and can
# escape with zero parallel wavevector.
recip = [np.array(g) for g in itertools.product(range(-3, 4), repeat=3)
         if len({c % 2 for c in g}) == 1]


def locked_energies(n):
    result = []
    for axis in np.eye(3):
        k_all = [valley_position * axis + g for g in recip]
        k_par2 = min(k @ k - (k @ n)**2 for k in k_all)
        k_par2 *= (2 * pi / (lattice * 1e-9))**2
        result.append(sc.hbar**2 * k_par2 / (2 * sc.m_e) / sc.e)
    return result


locked_100 = locked_energies(directions["100"])
locked_111 = locked_energies(directions["111"])
assert abs(locked_100[0]) < 1e-9 and min(locked_100[1:]) > 1
assert min(locked_111) > 1

# ---------- output ----------
print(f"longitudinal, transverse mass: {ml:.2f}, {mt:.2f} (free mass = 1)")
print(f"free-electron Richardson constant: {A_cm:.2f} A/cm2K2")
for d, n in directions.items():
    parts = [richardson_mass(m, n) for m in valley_masses(ml, mt)]
    print(f"{d}: m_R of x, y, z valleys: "
          + ", ".join(f"{p:.4f}" for p in parts))
    print(f"{d}: A*/A formula {ratio[d]:.4f}, direct sum {direct[d]:.4f}")
for d in ("100", "111"):
    print(f"{d}: A* = {ratio[d] * A_cm:.1f} A/cm2K2")
    print(f"{d}: A*/A with longitudinal mass {ml_alt:.2f}: {alt[d]:.4f}")
print(f"range of A*/A in random scan: {min(scan):.4f} to {max(scan):.4f}")
print(f"six times density-of-states mass: {6 * m_dos:.4f}")
print(f"generic ellipsoid m_R: {mR_gen:.4f}, shadow/(2 pi): "
      f"{shadow / (2 * pi):.4f}")
print(f"generic ellipsoid, climb of 1 kT: {climbed:.4f}, "
      f"m_R/e: {mR_gen / np.e:.4f}")
print(f"temperature: {T:.0f} K, kT: {kT:.5f} eV")
print(f"barrier: {barrier:.2f} eV, exp(-barrier/kT): {boltz:.3e}")
print(f"saturation current 100: {J['100']:.4f} A/cm2")
print(f"saturation current 111: {J['111']:.4f} A/cm2")
print(f"saturation current with free A: {J_free:.4f} A/cm2")
print(f"current ratio 111/100: {J['111'] / J['100']:.4f}")
print(f"equivalent barrier shift 111/100: {shift:.5f} eV")
print(f"donors: {donors:.1e} cm-3, band density Nc: {Nc:.3e} cm-3")
print(f"relative permittivity: {eps_r:.1f}")
print(f"Fermi level below band edge: {fermi_depth:.3f} eV")
print(f"band bending: {bending:.3f} eV")
print(f"depletion width: {width * 1e9:.0f} nm")
print(f"peak field: {field * 1e-8:.4f} MV/cm")
print(f"peak field / rough breakdown field {breakdown:.1f} MV/cm: "
      f"{field * 1e-8 / breakdown:.3f}")
print(f"image-force lowering: {lowering:.4f} eV at {x_top * 1e9:.2f} nm")
print(f"image-force current factor: {image_factor:.2f}")
print(f"barrier-top quantum (mass {mt:.2f}): {quantum:.4f} eV")
print(f"parabolic-top current factor (transverse mass only): {tunnel_factor:.3f}")
print(f"mobility: {mobility:.0f} cm2/Vs")
print(f"emission velocity: {v_R:.2e} cm/s, diffusion velocity: {v_D:.2e} cm/s")
print(f"scattering current factor: {scatter_factor:.3f}")
print(f"scattering layer: {layer * 1e9:.1f} nm, "
      f"mean free path: {free_path * 1e9:.1f} nm")
print(f"non-parabolicity: {alpha_np:.1f} 1/eV, factor {np_factor:.4f}, "
      f"direct {np_direct:.4f}")
print(f"degeneracy correction at barrier top: {boltz / 4:.1e}")
print(f"donors/Nc: {donors / Nc:.1e}")
print("parallel kinetic energy at valley minimum 100, x y z valleys: "
      + ", ".join(f"{abs(v):.2f}" for v in locked_100) + " eV")
print("parallel kinetic energy at valley minimum 111, x y z valleys: "
      + ", ".join(f"{v:.2f}" for v in locked_111) + " eV")
print("all good")
```

Output:

```
longitudinal, transverse mass: 0.92, 0.19 (free mass = 1)
free-electron Richardson constant: 120.17 A/cm2K2
100: m_R of x, y, z valleys: 0.1900, 0.4181, 0.4181
100: A*/A formula 2.0524, direct sum 2.0532
110: m_R of x, y, z valleys: 0.3247, 0.3247, 0.4181
110: A*/A formula 2.1351, direct sum 2.1347
111: m_R of x, y, z valleys: 0.3586, 0.3586, 0.3586
111: A*/A formula 2.1514, direct sum 2.1514
100: A* = 246.6 A/cm2K2
100: A*/A with longitudinal mass 0.98: 2.1060
111: A* = 258.5 A/cm2K2
111: A*/A with longitudinal mass 0.98: 2.2140
range of A*/A in random scan: 2.0524 to 2.1513
six times density-of-states mass: 1.9286
generic ellipsoid m_R: 0.4536, shadow/(2 pi): 0.4535
generic ellipsoid, climb of 1 kT: 0.1668, m_R/e: 0.1669
temperature: 300 K, kT: 0.02585 eV
barrier: 0.50 eV, exp(-barrier/kT): 3.984e-09
saturation current 100: 0.0884 A/cm2
saturation current 111: 0.0927 A/cm2
saturation current with free A: 0.0431 A/cm2
current ratio 111/100: 1.0482
equivalent barrier shift 111/100: 0.00122 eV
donors: 1.0e+16 cm-3, band density Nc: 2.744e+19 cm-3
relative permittivity: 11.7
Fermi level below band edge: 0.205 eV
band bending: 0.295 eV
depletion width: 187 nm
peak field: 0.0289 MV/cm
peak field / rough breakdown field 0.3 MV/cm: 0.096
image-force lowering: 0.0189 eV at 3.26 nm
image-force current factor: 2.07
barrier-top quantum (mass 0.19): 0.0266 eV
parabolic-top current factor (transverse mass only): 1.046
mobility: 1200 cm2/Vs
emission velocity: 5.05e+06 cm/s, diffusion velocity: 2.56e+07 cm/s
scattering current factor: 0.835
scattering layer: 12.1 nm, mean free path: 37.3 nm
non-parabolicity: 0.5 1/eV, factor 1.0259, direct 1.0259
degeneracy correction at barrier top: 1.0e-09
donors/Nc: 3.6e-04
parallel kinetic energy at valley minimum 100, x y z valleys: 0.00, 3.69, 3.69 eV
parallel kinetic energy at valley minimum 111, x y z valleys: 2.46, 2.46, 2.46 eV
all good
```
